# Sheet Polarizabilities from the Dielectric Constants of a Slab-Plus-Vacuum Cell: a numerical check

```python
# Result under test, for a slab repeated with period L along its normal:
#   eps_par = 1 + 4 pi alpha_par / L,   1/eps_perp = 1 - 4 pi alpha_perp / L
# alpha_par : induced dipole per area / in-plane field (Gaussian, a length)
# alpha_perp: induced dipole per area / field in the vacuum (a length)
# Model: square sheet of Gaussian wells, two electrons per well.
# Rydberg units inside: hbar^2/2m = 1, e^2 = 2, lengths in bohr.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh

BOHR = sc.physical_constants['Bohr radius'][0] * 1e9      # nm
RY = sc.physical_constants['Rydberg constant times hc in eV'][0]
PI = np.pi
A_NM, DEPTH_EV, WIDTH_NM = 0.25, 55.0, 0.055
A, DEPTH, WIDTH = A_NM / BOHR, DEPTH_EV / RY, WIDTH_NM / BOHR
GMAX = 3.6                                              # 1/bohr


def plane_waves(L, gmax):
    """Integer triples, wavevectors and a flat index for differences."""
    mx, mz = int(gmax * A / (2 * PI)), int(gmax * L / (2 * PI))
    r, s = np.arange(-mx, mx + 1), np.arange(-mz, mz + 1)
    n = np.array(np.meshgrid(r, r, s, indexing='ij')).reshape(3, -1).T
    b = 2 * PI / np.array([A, A, L])
    n = n[((n * b) ** 2).sum(1) <= gmax ** 2]
    wx, wz = 4 * mx + 1, 4 * mz + 1

    def flat(v):
        return ((v[..., 0] + 2 * mx) * wx + v[..., 1] + 2 * mx) * wz \
            + v[..., 2] + 2 * mz
    return n, n * b, flat, wx * wx * wz


def well_matrix(g, L):
    """Matrix of the periodic sum of Gaussian wells."""
    g2 = ((g[:, None] - g[None]) ** 2).sum(-1)
    strength = DEPTH * (2 * PI) ** 1.5 * WIDTH ** 3 / (A * A * L)
    return -strength * np.exp(-g2 * WIDTH ** 2 / 2)


def response(L_nm, kz_frac=(0.25,), k_frac=(0.125, 0.375), gmax=GMAX):
    """Static response at zero wavevector, with local fields.
    Returns periodic-cell eps (par, perp), isolated-sheet 4 pi alpha in nm
    (par, perp; Coulomb interaction cut between replicas), gap in eV."""
    L = L_nm / BOHR
    n, g, flat, size = plane_waves(L, gmax)
    N = len(n)
    diff = flat(n[None] - n[:, None])
    lookup = np.zeros(size, int)
    lookup[flat(n)] = np.arange(N)
    pot = well_matrix(g, L)
    mirrors = [np.array([a, b, c]) for a in (1, -1) for b in (1, -1)
               for c in (1, -1)]
    perms = [lookup[flat(n * m)] for m in mirrors]
    body, wing, head = np.zeros((N, N)), np.zeros((2, N)), np.zeros(2)
    top, bottom, count = -1e9, 1e9, 0
    for fx in k_frac:
        for fy in k_frac:
            for fz in kz_frac:
                k = 2 * PI * np.array([fx / A, fy / A, fz / L])
                E, C = np.linalg.eigh(pot + np.diag(((k + g) ** 2).sum(1)))
                occ, emp, gap = C[:, 0], C[:, 1:], E[1:] - E[0]
                top, bottom = max(top, E[0]), min(bottom, E[1])
                table = np.zeros(size)
                table[flat(n)] = occ
                trans = table[diff] @ emp / np.sqrt(gap)
                dip = [(2 * (k + g)[:, ax] * occ) @ emp / gap ** 1.5
                       for ax in (0, 2)]
                part = trans @ trans.T
                w = [trans @ d for d in dip]
                for m, p in zip(mirrors, perms):
                    body += part[np.ix_(p, p)]
                    wing[0] += m[0] * w[0][p]
                    wing[1] += m[2] * w[1][p]
                    head += [d @ d for d in dip]
                    count += 1
    c = 4 / (A * A * L * count)          # two spins, two time orderings
    use = (n != 0).any(1)
    gu = g[use]
    bare = 8 * PI / (gu ** 2).sum(1)
    g_in = np.hypot(gu[:, 0], gu[:, 1])
    cut = bare * (1 - np.exp(-g_in * L / 2) * np.cos(gu[:, 2] * L / 2))
    out = []
    for kernel in (bare, cut):
        s = np.sqrt(np.maximum(kernel, 0))
        B = np.eye(len(s)) + c * s[:, None] * body[np.ix_(use, use)] * s
        W = np.sqrt(8 * PI) * c * s * wing[:, use]
        out.append(np.array([8 * PI * c * head[i]
                             - W[i] @ np.linalg.solve(B, W[i])
                             for i in (0, 1)]))
    return 1 + out[0], out[1] * L_nm, (bottom - top) * RY


def field_alpha(field_MV_cm, exchange=False, L_nm=0.8, steps=14):
    """4 pi alpha_perp (nm) of one isolated sheet from a finite vacuum field,
    self-consistent. The Coulomb sum is in real space with open boundaries
    along the normal, and in Fourier components in the plane."""
    L = L_nm / BOHR
    force = field_MV_cm * 0.1 * BOHR / RY          # 1 MV/cm = 0.1 V/nm
    n, g, _, _ = plane_waves(L, GMAX)
    shape = (10, 10, 150)
    nx, nz = shape[0], shape[2]
    d = (n[:, None] - n[None]) % np.array(shape)
    site = tuple((n % np.array(shape)).T)
    d = (d[..., 0], d[..., 1], d[..., 2])
    pot = well_matrix(g, L)
    z = np.fft.fftfreq(nz) * L
    h = L / nz
    dist = np.abs(z[:, None] - z[None])
    q = 2 * PI * np.fft.fftfreq(nx, 1 / nx) / A
    q = np.hypot(q[:, None], q[None])
    q_safe = np.where(q > 0, q, 1.0)[..., None, None]
    coul = 4 * PI / q_safe * np.exp(-q_safe * dist)
    coul[0, 0] = -4 * PI * dist
    kpts = [(0.125, 0.125, 1), (0.125, 0.375, 2), (0.375, 0.375, 1)]

    def density(V):
        vm = (np.fft.fftn(V) / V.size)[d]
        rho = np.zeros(shape)
        for fx, fy, weight in kpts:
            k = 2 * PI * np.array([fx / A, fy / A, 0])
            H = pot + vm + np.diag(((k + g) ** 2).sum(1))
            vec = eigh(H, subset_by_index=[0, 0])[1][:, 0]
            box = np.zeros(shape, complex)
            box[site] = vec
            psi = np.fft.ifftn(box) * box.size
            rho += weight / 4 * 2 * np.abs(psi) ** 2 / (A * A * L)
        for ax in (0, 1):
            rho = (rho + np.roll(np.flip(rho, ax), 1, ax)) / 2
        return (rho + rho.transpose(1, 0, 2)) / 2

    def v_exchange(rho):
        return -2 * (3 * rho / PI) ** (1 / 3)

    ext = np.zeros(shape) + force * z
    rho0 = density(np.zeros(shape))
    V, alpha, last = ext.copy(), 0.0, 0.0
    for _ in range(steps):
        rho = density(V)
        delta = rho - rho0
        last = alpha
        alpha = -2 * (delta.mean((0, 1)) * z).sum() * h / force
        f = np.fft.fft2(delta, axes=(0, 1))
        ind = np.einsum('xyij,xyj->xyi', coul, f) * h
        new = ext + np.fft.ifft2(ind, axes=(0, 1)).real
        if exchange:
            new += v_exchange(rho) - v_exchange(rho0)
        V += 0.6 * (new - V)
    assert abs(alpha / last - 1) < 3e-3            # iteration has settled
    return 4 * PI * alpha * BOHR


# --- periodic cells: thin vacuum and wide vacuum ---
thin, wide = [0.25, 0.35, 0.50], [0.8, 1.0, 1.2, 1.6]
data = {L: response(L, kz_frac=(0.125, 0.375)) for L in thin}
data.update({L: response(L) for L in wide})
ref = data[1.6][1]                     # isolated sheet: 4 pi alpha, nm
gap = data[1.6][2]
assert gap > 0
extracted = {L: np.array([L * (v[0][0] - 1), L * (1 - 1 / v[0][1])])
             for L, v in data.items()}
dev = {L: np.max(np.abs(x / ref - 1)) for L, x in extracted.items()}
for L in wide:
    assert dev[L] < 2e-3               # basis completeness varies with L
assert dev[0.25] > 10 * max(dev[L] for L in wide)
cubic = data[0.25][0]
assert abs(cubic[0] - cubic[1]) < 1e-6           # L = a: cubic crystal

inv_L = 1 / np.array(wide)
fit_par = np.polyfit(inv_L, [data[L][0][0] for L in wide], 1)
fit_perp = np.polyfit(inv_L, [1 / data[L][0][1] for L in wide], 1)
assert abs(fit_par[1] - 1) < 2e-3 and abs(fit_perp[1] - 1) < 2e-3
assert abs(fit_par[0] / ref[0] - 1) < 5e-3
assert abs(-fit_perp[0] / ref[1] - 1) < 5e-3

# --- finite vacuum field on one isolated sheet ---
a_field = field_alpha(1.0)
assert abs(a_field / ref[1] - 1) < 1e-2          # different grids and bases
a_strong = field_alpha(10.0)
a_exch = field_alpha(1.0, exchange=True)

# --- film with x-z coupling: direct field equations against sheet matrix ---
t, exx, exz, ezz = 0.33, 5.0, 1.0, 3.0
tilted = []
for L in (0.5, 1.0, 2.0):
    # unknown normal fields in film and vacuum; mean E_z = 0, D_z continuous
    ef, ev = np.linalg.solve([[t, L - t], [ezz, -1]], [0, -exz])
    direct = (t * (exx + exz * ef) + (L - t)) / L
    sxx, sxz, szz = t * (exx - exz**2 / ezz - 1), t * exz / ezz, t * (1 - 1 / ezz)
    formula = 1 + (sxx + sxz ** 2 / L / (1 - szz / L)) / L
    assert abs(direct - formula) < 1e-12
    tilted.append((L, direct, 1 + sxx / L))
assert abs(tilted[0][1] - tilted[0][2]) > 1e-2   # linear law fails here

# --- numerical errors and neglected lattice response ---
base = extracted[0.8]


def sheet_from(v, L):
    return np.array([L * (v[0][0] - 1), L * (1 - 1 / v[0][1])])


mesh = sheet_from(response(0.8, k_frac=(1/12, 3/12, 5/12)), 0.8) / base - 1
cutoff = sheet_from(response(0.8, gmax=4.6), 0.8) / base - 1
Z, phonon_eV, mB, mN = 2.7, 0.17, 10.8, 14.0      # rough, BN-like
mu = mB * mN / (mB + mN) * sc.atomic_mass
area = np.sqrt(3) / 2 * (A_NM * 1e-9) ** 2
omega = phonon_eV * sc.e / sc.hbar
ionic = (Z * sc.e) ** 2 / (sc.epsilon_0 * area * mu * omega ** 2) * 1e9

print(f"in-plane period {A_NM} nm, well depth {DEPTH_EV} eV, width {WIDTH_NM} nm")
print(f"plane-wave cutoff {GMAX**2 * RY:.1f} eV, in-plane k mesh 4 x 4")
print(f"gap on the k mesh, L = 1.6 nm: {gap:.2f} eV")
print("L (nm) | eps_par | eps_perp | 1/eps_perp | 4pi alpha_par, perp (nm)"
      " | max rel. deviation from isolated sheet")
for L in thin + wide:
    e, x = data[L][0], extracted[L]
    print(f"{L:.2f} | {e[0]:.5f} | {e[1]:.5f} | {1/e[1]:.5f} | "
          f"{x[0]:.5f}, {x[1]:.5f} | {dev[L]:.1e}")
print(f"isolated sheet 4pi alpha_par  = {ref[0]:.5f} nm")
print(f"isolated sheet 4pi alpha_perp = {ref[1]:.5f} nm")
print(f"alpha_par  = {ref[0]/(4*PI):.5f} nm = {ref[0]/(4*PI)/BOHR:.4f} bohr")
print(f"alpha_perp = {ref[1]/(4*PI):.5f} nm = {ref[1]/(4*PI)/BOHR:.4f} bohr")
print(f"fit, L >= 0.8 nm: eps_par = {fit_par[1]:.5f} + {fit_par[0]:.5f} nm / L")
print(f"fit, L >= 0.8 nm: 1/eps_perp = {fit_perp[1]:.5f} - {-fit_perp[0]:.5f} nm / L")
for thick in (0.30, 0.33, 0.36):
    print(f"assigned thickness {thick:.2f} nm: eps_par = {1+ref[0]/thick:.3f}, "
          f"eps_perp = {1/(1-ref[1]/thick):.3f}")
print(f"finite field 1 MV/cm: 4pi alpha_perp = {a_field:.5f} nm")
print(f"relative change of alpha_perp at 10 MV/cm: {a_strong/a_field-1:.1e}")
print(f"with local exchange response: 4pi alpha_perp = {a_exch:.5f} nm "
      f"({100*(a_exch/a_field-1):.1f} %)")
print(f"6 x 6 k mesh changes alpha_par, alpha_perp by "
      f"{100*mesh[0]:.3f} %, {100*mesh[1]:.3f} %")
print(f"cutoff {4.6**2*RY:.0f} eV changes alpha_par, alpha_perp by "
      f"{100*cutoff[0]:.3f} %, {100*cutoff[1]:.3f} %")
print(f"rough lattice inputs: charge {Z} e, phonon {phonon_eV} eV, "
      f"reduced mass {mu/sc.atomic_mass:.2f} u, cell area {area*1e18:.4f} nm2")
print(f"neglected lattice part of 4pi alpha_par: about {ionic:.2f} nm")
print(f"tilted film: thickness {t} nm, eps_xx {exx}, eps_xz {exz}, eps_zz {ezz}")
for L, direct, linear in tilted:
    print(f"tilted film, L = {L:.1f} nm: eps_xx = {direct:.4f}, "
          f"linear part alone = {linear:.4f}")
print("PASS")
```

Printed output:

```
in-plane period 0.25 nm, well depth 55.0 eV, width 0.055 nm
plane-wave cutoff 176.3 eV, in-plane k mesh 4 x 4
gap on the k mesh, L = 1.6 nm: 11.57 eV
L (nm) | eps_par | eps_perp | 1/eps_perp | 4pi alpha_par, perp (nm) | max rel. deviation from isolated sheet
0.25 | 1.52771 | 1.52771 | 0.65458 | 0.13193, 0.08636 | 1.2e-01
0.35 | 1.38319 | 1.28820 | 0.77628 | 0.13412, 0.07830 | 1.1e-02
0.50 | 1.26838 | 1.18338 | 0.84503 | 0.13419, 0.07748 | 8.6e-04
0.80 | 1.16761 | 1.10719 | 0.90319 | 0.13409, 0.07745 | 4.1e-04
1.00 | 1.13418 | 1.08397 | 0.92254 | 0.13418, 0.07746 | 6.2e-04
1.20 | 1.11180 | 1.06899 | 0.93546 | 0.13416, 0.07745 | 4.0e-04
1.60 | 1.08384 | 1.05085 | 0.95161 | 0.13415, 0.07743 | 1.7e-04
isolated sheet 4pi alpha_par  = 0.13415 nm
isolated sheet 4pi alpha_perp = 0.07742 nm
alpha_par  = 0.01068 nm = 0.2017 bohr
alpha_perp = 0.00616 nm = 0.1164 bohr
fit, L >= 0.8 nm: eps_par = 1.00009 + 0.13405 nm / L
fit, L >= 0.8 nm: 1/eps_perp = 1.00002 - 0.07747 nm / L
assigned thickness 0.30 nm: eps_par = 1.447, eps_perp = 1.348
assigned thickness 0.33 nm: eps_par = 1.407, eps_perp = 1.306
assigned thickness 0.36 nm: eps_par = 1.373, eps_perp = 1.274
finite field 1 MV/cm: 4pi alpha_perp = 0.07766 nm
relative change of alpha_perp at 10 MV/cm: 1.9e-05
with local exchange response: 4pi alpha_perp = 0.08763 nm (12.8 %)
6 x 6 k mesh changes alpha_par, alpha_perp by 3.886 %, -0.078 %
cutoff 288 eV changes alpha_par, alpha_perp by 0.485 %, 0.033 %
rough lattice inputs: charge 2.7 e, phonon 0.17 eV, reduced mass 6.10 u, cell area 0.0541 nm2
neglected lattice part of 4pi alpha_par: about 0.58 nm
tilted film: thickness 0.33 nm, eps_xx 5.0, eps_xz 1.0, eps_zz 3.0
tilted film, L = 0.5 nm: eps_xx = 3.5064, linear part alone = 3.4200
tilted film, L = 1.0 nm: eps_xx = 2.2255, linear part alone = 2.2100
tilted film, L = 2.0 nm: eps_xx = 1.6084, linear part alone = 1.6050
PASS
```
